# Common tangents and competing phases of a gated monolayer: test program

```python
"""Common tangent for two gated monolayer phases, and the fixed-charge paradox.

Result under test: phases A (semiconductor) and B (metal) coexist at the
voltage V_t where their free energies F(n) share a tangent, touching at n_A
and n_B. Between these charges the uniform phase that wins at fixed charge
loses at its own voltage. Outside them the two verdicts agree.

n : electrons per cell moved from gate to layer    F : free energy per cell, eV
V : gate voltage = dF/dn                           Phi = min over n of F - n V
length : equivalent vacuum distance of the gate = gap + oxide / permittivity
Energies are in eV, lengths in nm, charges in electrons unless labelled.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import erf, j1, spence

pi = np.pi
coulomb = sc.e / (4 * pi * sc.epsilon_0) * 1e9            # eV nm
hbar2_over_m = sc.hbar**2 / sc.m_e / sc.e * 1e18          # eV nm^2
kT_room = sc.k * 300 / sc.e                               # eV

# Round model parameters of the layer; rough typical values for SiO2
area = 0.11
delta_E = 0.010
affinity_A, work_B, work_gate = 4.0, 4.8, 4.5
mass_A, degeneracy = 0.5, 4
dos_B = 1.0
eps_ox, d_ox, gap = 3.9, 5.0, 0.3
breakdown = 10.0                                          # MV/cm
affinity_ox, mass_ox, attempt_rate = 0.9, 0.4, 1e15       # eV, m_e, 1/s
wall_energy = 0.5                                         # eV/nm
cell_height = 3.0
offset = work_B - affinity_A
dos_A = degeneracy * mass_A * area / (2 * pi * hbar2_over_m)
length0 = gap + d_ox / eps_ox
to_uC = sc.e * 1e6 / (area * 1e-14)                       # n -> uC/cm2


def thermal_part(n, dos, kT):
    """Free energy of a constant-density band minus its zero-kelvin value."""
    x = n / (dos * kT)
    return -dos * kT**2 * (pi**2 / 6 - spence(-np.expm1(-x)))


def exchange_per_electron(n):
    """Zero-temperature exchange energy of a strictly two-dimensional gas on the
    oxide, with spins and valleys equally filled; gap and gate are neglected."""
    k_fermi = np.sqrt(4 * pi * n / (area * degeneracy))
    return -4 / (3 * pi) * coulomb * k_fermi / ((1 + eps_ox) / 2)


class Phase:
    def __init__(self, energy, level, dos, length, kT=0.0, exchange=False):
        self.energy, self.alpha, self.dos = energy, work_gate - level, dos
        self.kappa = 1 / dos + 4 * pi * coulomb * length / area
        self.kT, self.exchange = kT, exchange

    def F(self, n):
        value = self.energy + self.alpha * n + self.kappa * n**2 / 2
        if self.kT:
            value = value + thermal_part(n, self.dos, self.kT)
        if self.exchange:
            value = value + n * exchange_per_electron(n)
        return value

    def V(self, n):
        value = self.alpha + self.kappa * n
        if self.kT:
            value = value + self.kT * np.log(-np.expm1(-n / (self.dos * self.kT)))
        if self.exchange:
            value = value + 1.5 * exchange_per_electron(n)
        return value


def pair(length, dos_metal=dos_B, **options):
    return (Phase(0.0, affinity_A, dos_A, length, **options),
            Phase(delta_E, work_B, dos_metal, length))


def charge_at(phase, V):
    return brentq(lambda n: phase.V(n) - V, 1e-4, 0.1, xtol=1e-15)


def tangent(A, B):
    """Voltage of equal grand potentials and the two charges there."""
    def difference(V):
        nA, nB = charge_at(A, V), charge_at(B, V)
        return A.F(nA) - nA * V - B.F(nB) + nB * V
    V = brentq(difference, A.V(2e-4), A.V(0.05), xtol=1e-13)
    return V, charge_at(A, V), charge_at(B, V)


def crossing(A, B):
    return brentq(lambda n: A.F(n) - B.F(n), 1e-4, 0.05, xtol=1e-15)


def hull_window(A, B):
    """Widest edge of the lower convex hull of the sampled free energies."""
    n = np.linspace(0, 0.03, 15001)
    f = np.minimum(A.F(n), B.F(n))
    hull = []
    for x, y in zip(n.tolist(), f.tolist()):
        while len(hull) > 1:
            (x1, y1), (x2, y2) = hull[-2], hull[-1]
            if (y2 - y1) * (x - x2) >= (y - y2) * (x2 - x1):
                hull.pop()
            else:
                break
        hull.append((x, y))
    xs = np.array([p[0] for p in hull])
    i = int(np.argmax(np.diff(xs)))
    return xs[i], xs[i + 1], n[1]


A, B = pair(length0)
V_t, n_A, n_B = tangent(A, B)
n_star = crossing(A, B)

# Test: band filling energy and its slope from an explicit list of levels
cells = 4_000_000
k_unit = 2 * pi / np.sqrt(cells * area)
index = np.arange(-90, 91)
levels = np.sort((hbar2_over_m / (2 * mass_A) * k_unit**2
                  * (index[:, None]**2 + index[None, :]**2)).ravel())
fill = {n: degeneracy * levels[:round(n * cells / degeneracy)].sum() / cells
        for n in (0.010, 0.015)}
for n, value in fill.items():
    assert abs(value / (n**2 / (2 * dos_A)) - 1) < 0.01
assert abs((fill[0.015] - fill[0.010]) / 0.005 / (0.0125 / dos_A) - 1) < 0.01

# Test: thermal free energy from Fermi-Dirac integrals
mu = 0.01
top = mu + 40 * kT_room
n_th = dos_A * quad(lambda e: 1 / (np.exp((e - mu) / kT_room) + 1), 0, top)[0]
omega = -kT_room * dos_A * quad(
    lambda e: np.log1p(np.exp((mu - e) / kT_room)), 0, top)[0]
assert abs(omega + mu * n_th - n_th**2 / (2 * dos_A)
           - thermal_part(n_th, dos_A, kT_room)) < 1e-10

# Test: exchange coefficient from the real-space exchange hole
hole = sum(quad(lambda x: (j1(x) / x)**2, lo, lo + 10)[0]
           for lo in [1e-9] + list(range(10, 200, 10)))
assert abs(hole - 4 / (3 * pi)) < 1e-5

# Test: charged periodic cell against field energy of a gated layer (atomic units)
ions, electrons, w_ion, w_el = 0.30, 0.31, 0.5, 1.5
Q = ions - electrons
M2 = ions * w_ion**2 - electrons * w_el**2
L, near, oxide = 40.0, 10.0, 60.0
G = 2 * pi * np.arange(1, 2001) / L
form = ions * np.exp(-(G * w_ion)**2 / 2) - electrons * np.exp(-(G * w_el)**2 / 2)
E_cell = 4 * pi / L * np.sum(form**2 / G**2)


def enclosed(z):
    return (ions * (1 + erf(z / (w_ion * np.sqrt(2)))) / 2
            - electrons * (1 + erf(z / (w_el * np.sqrt(2)))) / 2)


E_gate = 2 * pi * (quad(lambda z: enclosed(z)**2, -14, near, points=[-2, 0, 2],
                        epsabs=1e-14, limit=300)[0]
                   + quad(lambda z: enclosed(z)**2 / eps_ox, near, near + oxide,
                          epsabs=1e-14)[0])
E_converted = (E_cell - pi * L * Q**2 / 6 - 2 * pi * Q * M2 / L
               + 2 * pi * Q**2 * (near + oxide / eps_ox))
assert abs(E_converted - E_gate) < 1e-8

# Test: voltages are slopes, and tangents agree with convex hulls
variants = {"base": (A, B), "thermal": pair(length0, kT=kT_room),
            "exchange": pair(length0, exchange=True)}
windows = {}
for name, (a, b) in variants.items():
    h = 1e-6
    for phase in (a, b):
        slope = (phase.F(0.012 + h) - phase.F(0.012 - h)) / (2 * h)
        assert abs(slope - phase.V(0.012)) < 1e-6
    windows[name] = tangent(a, b)
    left, right, spacing = hull_window(a, b)
    assert abs(left - windows[name][1]) < 2 * spacing
    assert abs(right - windows[name][2]) < 2 * spacing
    assert windows[name][1] < crossing(a, b) < windows[name][2]


# Test: direct minimization of a two-domain mixture at fixed total charge
def mixture(p):
    x, nA = p[0], p[1] * n_star
    if not 0.02 < x < 0.98:
        return 1e9
    nB = (n_star - x * nA) / (1 - x)
    if nA < 0 or nB < 0:
        return 1e9
    return 1e6 * (x * A.F(nA) + (1 - x) * B.F(nB))


best = minimize(mixture, [0.5, 0.9], method="Nelder-Mead",
                options=dict(xatol=1e-8, fatol=1e-8, maxiter=4000, maxfev=8000))
x_mix, n_mix_A = best.x[0], best.x[1] * n_star
n_mix_B = (n_star - x_mix * n_mix_A) / (1 - x_mix)
assert abs(n_mix_A / n_A - 1) < 1e-3 and abs(n_mix_B / n_B - 1) < 1e-3

# Test: the two verdicts disagree inside the window and only there
grid = np.linspace(0, 0.05, 50001)
F_grid = {"A": A.F(grid), "B": B.F(grid)}


def grand(name, V):
    return np.min(F_grid[name] - grid * V)


for n in np.linspace(0.5 * n_A, 1.5 * n_B, 41):
    charge_winner = "A" if A.F(n) < B.F(n) else "B"
    V = (A if charge_winner == "A" else B).V(n)
    voltage_winner = "A" if grand("A", V) < grand("B", V) else "B"
    assert (charge_winner != voltage_winner) == (n_A < n < n_B)

# Test: closed form for equal stiffness
eA, eB = pair(length0, dos_metal=dos_A)
eV, enA, enB = tangent(eA, eB)
middle, half = delta_E / offset, offset / (2 * eA.kappa)
V_closed = work_gate - (affinity_A + work_B) / 2 + eA.kappa * middle
assert abs(eV - V_closed) < 1e-8
assert abs(enA - middle + half) < 1e-9 and abs(enB - middle - half) < 1e-9
assert delta_E > offset**2 / (2 * eA.kappa)

# Test: a thicker oxide narrows the window and leaves the crossing in place
trend = []
for d in (2.0, 5.0, 20.0):
    a, b = pair(gap + d / eps_ox)
    V, left, right = tangent(a, b)
    assert abs(crossing(a, b) - n_star) < 1e-10
    assert abs((right - left) * a.kappa / offset - 1) < 0.03
    trend.append((d, V, (right - left) * to_uC))
assert trend[0][2] > trend[1][2] > trend[2][2]

raw_V, raw_A, raw_B = tangent(*pair(cell_height / 12))

# Sizes of effects left out of the model
field_vac = lambda n: 4 * pi * coulomb * n / area         # V/nm
field_ox = lambda n: 10 * field_vac(n) / eps_ox           # MV/cm
assert max(field_ox(w[2]) for w in windows.values()) < breakdown
n_limit = breakdown / 10 * eps_ox * area / (4 * pi * coulomb)
barrier = affinity_A - n_A / dos_A
Fv = field_vac(n_A)
decay = lambda m, phi: np.sqrt(2 * m * max(phi, 0.0) / hbar2_over_m)
wkb = 2 * (quad(lambda z: decay(1.0, barrier - Fv * z), 0, gap)[0]
           + quad(lambda z: decay(mass_ox, barrier - affinity_ox - Fv * gap
                                  - Fv / eps_ox * z), 0, d_ox, limit=200)[0])
escape_rate = attempt_rate * np.exp(-wkb)
chord = A.F(n_A) + V_t * (n_star - n_A)
gain = (A.F(n_star) - chord) / area
assert gain > 0
period = 2 * wall_energy / gain
fringe = 0.5 * (1 + eps_ox) * offset**2 / (4 * pi * coulomb)

print(f"Cell area: {area:.2f} nm^2")
print(f"Neutral free-energy difference B-A: {delta_E:.3f} eV per cell")
print(f"Affinity of A: {affinity_A:.1f} eV")
print(f"Work functions of B, gate: {work_B:.1f}, {work_gate:.1f} eV")
print(f"Level offset: {offset:.1f} eV")
print(f"Mass in A: {mass_A:.1f} m_e; spin-valley factor: {degeneracy}")
print(f"Density of states A, B: {dos_A:.3f}, {dos_B:.3f} per eV per cell")
print(f"SiO2 thickness: {d_ox:.1f} nm; permittivity (rough): {eps_ox:.1f}")
print(f"Vacuum gap (rough): {gap:.1f} nm")
print(f"Equivalent vacuum distance: {length0:.3f} nm")
print(f"Stiffness A, B: {A.kappa:.2f}, {B.kappa:.2f} eV")
print(f"Band-filling share of stiffness A: {100 / dos_A / A.kappa:.2f} %")
print(f"Transition voltage: {V_t:.4f} V")
print(f"n_A, n*, n_B: {n_A:.6f}, {n_star:.6f}, {n_B:.6f} electrons/cell")
print(f"Densities: {n_A*to_uC:.3f}, {n_star*to_uC:.3f}, {n_B*to_uC:.3f} uC/cm2")
print("Same densities: " + ", ".join(f"{n / area / 100:.3e}"
      for n in (n_A, n_star, n_B)) + " electrons/angstrom^2")
print(f"Equal-stiffness (kappa of A) voltage: {V_closed:.4f} V")
print(f"Equal-stiffness n_A, n*, n_B: {middle-half:.6f}, {middle:.6f}, "
      f"{middle+half:.6f} electrons/cell")
print(f"Mixture at n*: fraction of A {x_mix:.3f}")
for label, n, win, lose in (("Low", (n_A + n_star) / 2, "A", "B"),
                            ("High", (n_star + n_B) / 2, "B", "A")):
    phases = {"A": A, "B": B}
    V = phases[win].V(n)
    dF = 1000 * (phases[lose].F(n) - phases[win].F(n))
    dPhi = 1000 * (grand(win, V) - grand(lose, V))
    assert dF > 0 and dPhi > 0
    print(f"{label} state: n = {n:.6f} electrons/cell, V of {win} = {V:.4f} V")
    print(f"  fixed charge: {win} wins by {dF:.3f} meV/cell")
    print(f"  fixed voltage: {lose} wins by {dPhi:.3f} meV/cell")
for d, V, width in trend:
    print(f"Oxide {d:.0f} nm: V_t {V:.3f} V, window width {width:.3f} uC/cm2")
print(f"Raw charged cell, height {cell_height:.1f} nm: "
      f"gate distance {cell_height/12:.3f} nm")
print(f"  false window: {raw_A*to_uC:.3f} to {raw_B*to_uC:.3f} uC/cm2")
print(f"  false transition voltage: {raw_V:.3f} V")
for name, label in (("thermal", "300 K filling"), ("exchange", "2D exchange")):
    V, left, right = windows[name]
    print(f"With {label}: V_t {V:.3f} V")
    print(f"  window {left*to_uC:.3f} to {right*to_uC:.3f} uC/cm2")
print(f"Oxide field at n_A, n_B: {field_ox(n_A):.2f}, {field_ox(n_B):.2f} MV/cm")
print(f"Oxide field at n_B with exchange: {field_ox(windows['exchange'][2]):.2f} MV/cm")
print(f"Breakdown field (rough): {breakdown:.0f} MV/cm")
print(f"Charge limit from breakdown: {n_limit*to_uC:.2f} uC/cm2")
print(f"Oxide affinity, mass (rough): {affinity_ox:.1f} eV, {mass_ox:.1f} m_e")
print(f"Tunnelling exponent from A at V_t: {wkb:.1f}")
print(f"Attempt rate (rough): {attempt_rate:.0e} 1/s")
print(f"Charge holding time at n_A (rough): {1/escape_rate:.1e} s")
print(f"Leakage at n_A (rough): {n_A*to_uC*1e-6*escape_rate:.1e} A/cm2")
print(f"Mixing gain at n*: {1000*gain:.3f} meV/nm^2")
print(f"Boundary energy (round value): {wall_energy:.1f} eV/nm")
print(f"Least stripe period for mixing, fringe fields neglected: {period:.0f} nm")
print(f"Fringe-field energy scale: {fringe:.3f} eV/nm")
print("success")
```

Running it gives:

```
Cell area: 0.11 nm^2
Neutral free-energy difference B-A: 0.010 eV per cell
Affinity of A: 4.0 eV
Work functions of B, gate: 4.8, 4.5 eV
Level offset: 0.8 eV
Mass in A: 0.5 m_e; spin-valley factor: 4
Density of states A, B: 0.460, 1.000 per eV per cell
SiO2 thickness: 5.0 nm; permittivity (rough): 3.9
Vacuum gap (rough): 0.3 nm
Equivalent vacuum distance: 1.582 nm
Stiffness A, B: 262.43, 261.25 eV
Band-filling share of stiffness A: 0.83 %
Transition voltage: 3.3430 V
n_A, n*, n_B: 0.010833, 0.012387, 0.013944 electrons/cell
Densities: 1.578, 1.804, 2.031 uC/cm2
Same densities: 9.849e-04, 1.126e-03, 1.268e-03 electrons/angstrom^2
Equal-stiffness (kappa of A) voltage: 3.3803 V
Equal-stiffness n_A, n*, n_B: 0.010976, 0.012500, 0.014024 electrons/cell
Mixture at n*: fraction of A 0.501
Low state: n = 0.011610 electrons/cell, V of A = 3.5468 V
  fixed charge: A wins by 0.632 meV/cell
  fixed voltage: B wins by 0.635 meV/cell
High state: n = 0.013166 electrons/cell, V of B = 3.1396 V
  fixed charge: B wins by 0.635 meV/cell
  fixed voltage: A wins by 0.632 meV/cell
Oxide 2 nm: V_t 1.775 V, window width 0.877 uC/cm2
Oxide 5 nm: V_t 3.343 V, window width 0.453 uC/cm2
Oxide 20 nm: V_t 11.181 V, window width 0.133 uC/cm2
Raw charged cell, height 3.0 nm: gate distance 0.250 nm
  false window: 0.425 to 3.203 uC/cm2
  false transition voltage: 0.626 V
With 300 K filling: V_t 3.463 V
  window 1.651 to 2.098 uC/cm2
With 2D exchange: V_t 4.050 V
  window 2.104 to 2.425 uC/cm2
Oxide field at n_A, n_B: 4.57, 5.88 MV/cm
Oxide field at n_B with exchange: 7.02 MV/cm
Breakdown field (rough): 10 MV/cm
Charge limit from breakdown: 3.45 uC/cm2
Oxide affinity, mass (rough): 0.9 eV, 0.4 m_e
Tunnelling exponent from A at V_t: 43.0
Attempt rate (rough): 1e+15 1/s
Charge holding time at n_A (rough): 4.7e+03 s
Leakage at n_A (rough): 3.3e-10 A/cm2
Mixing gain at n*: 2.880 meV/nm^2
Boundary energy (round value): 0.5 eV/nm
Least stripe period for mixing, fringe fields neglected: 347 nm
Fringe-field energy scale: 0.087 eV/nm
success
```
